# Why zone-axis shifts in electron backscatter patterns cannot reveal isotropic dilation: a numerical check

```python
# Result under test: zone-axis positions in an electron backscatter pattern fix
# the deformation gradient F only up to a positive factor. Isotropic dilation
# moves no zone axis; eight independent combinations of F are measurable.
# Symbols: L = source-screen distance (px); f = lattice dilation of the film;
# rho = axial ratio of the film cell; e_in, e_out = elastic strains in the film
# plane and along its normal; C11, C12 = cubic elastic constants (GPa).
# Detector frame: z from source to screen, x horizontal, y up.
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, least_squares, minimize_scalar

L = 700.0
TILT = math.radians(70.0)
A0 = 0.54              # nm, rough silicon lattice parameter
f = 0.008              # rough dilation of a silicon-germanium alloy
C11, C12, C44 = 170.0, 64.0, 80.0   # GPa, rough silicon values
E0 = 20000.0           # eV, beam energy
V0 = 12.0              # V, rough mean inner potential
X_RANGE, Y_RANGE = (-500.0, 500.0), (-700.0, 300.0)   # px, screen limits
I3 = np.eye(3)
REST = const.m_e * const.c**2 / const.e               # eV

# Columns: sample axes (two in the surface, then the normal), detector frame
Q = np.array([[1.0, 0.0, 0.0],
              [0.0, math.sin(TILT), math.cos(TILT)],
              [0.0, -math.cos(TILT), math.sin(TILT)]])


def wavelength(energy):
    """Relativistic electron wavelength in nm, energy in eV."""
    pc = math.sqrt(energy * (energy + 2 * REST))
    return const.h * const.c / const.e / pc * 1e9


def reciprocal(F):
    """Rows are reciprocal vectors of the deformed cubic lattice, 1/nm."""
    return np.linalg.inv(F @ Q * A0)


def zone_positions(F, axes, distance=L):
    """Zone axes found as intersections of deformed lattice planes."""
    rec = reciprocal(F)
    out = []
    for u, v, w in axes:
        planes = np.array([[0, w, -v], [-w, 0, u], [v, -u, 0]])
        pairs = [(0, 1), (0, 2), (1, 2)]
        i, j = max(pairs, key=lambda p: np.linalg.norm(
            np.cross(planes[p[0]], planes[p[1]])))
        t = np.cross(planes[i] @ rec, planes[j] @ rec)
        out.append(distance * t[:2] / t[2])
    return np.array(out)


def directions(axes):
    t = np.array(axes, float) @ Q.T
    return t / np.linalg.norm(t, axis=1)[:, None]


def unimodular(M):
    return M / np.cbrt(np.linalg.det(M))


def recover(axes, positions):
    """Deformation gradient of unit determinant from screen positions."""
    rows = []
    for t, (x, y) in zip(directions(axes), positions):
        rows.append(np.concatenate([-t, np.zeros(3), x / L * t]))
        rows.append(np.concatenate([np.zeros(3), -t, y / L * t]))
    return unimodular(np.linalg.svd(np.array(rows))[2][-1].reshape(3, 3))


def shift_jacobian(axes, h=1e-5):
    cols = []
    for k in range(9):
        D = np.zeros(9)
        D[k] = h
        D = D.reshape(3, 3)
        diff = zone_positions(I3 + D, axes) - zone_positions(I3 - D, axes)
        cols.append(diff.ravel() / (2 * h))
    return np.array(cols).T


def rank(axes):
    s = np.linalg.svd(shift_jacobian(axes), compute_uv=False)
    return int(np.sum(s > 1e-6 * s[0]))


# Zone axes that fall on the screen
axes = []
for uvw in itertools.product(range(-2, 3), repeat=3):
    if math.gcd(*uvw) != 1:
        continue
    t = Q @ np.array(uvw, float)
    if t[2] > 1e-9:
        x, y = L * t[:2] / t[2]
        if X_RANGE[0] <= x <= X_RANGE[1] and Y_RANGE[0] <= y <= Y_RANGE[1]:
            axes.append(uvw)
ref = zone_positions(I3, axes)

# Zone axes follow F t, for a general finite deformation
A = np.array([[0.004, -0.007, 0.003], [0.009, -0.005, 0.006],
              [-0.002, 0.008, 0.007]])
F_gen = I3 + A
moved = directions(axes) @ F_gen.T
assert np.allclose(zone_positions(F_gen, axes),
                   L * moved[:, :2] / moved[:, 2:], atol=1e-8)

# Dilation moves no zone axis, alone or on top of another deformation
relaxed_shift = np.abs(zone_positions((1 + f) * I3, axes) - ref).max()
assert relaxed_shift < 1e-9
assert np.allclose(zone_positions((1 + f) * F_gen, axes),
                   zone_positions(F_gen, axes), atol=1e-9)


def linear_shift(D, positions):
    X, Y = positions.T / L
    along = D[2, 0] * X + D[2, 1] * Y + D[2, 2]
    return L * np.array([D[0, 0] * X + D[0, 1] * Y + D[0, 2] - X * along,
                         D[1, 0] * X + D[1, 1] * Y + D[1, 2] - Y * along]).T


h = 1e-3
slope = (zone_positions(I3 + h * A, axes)
         - zone_positions(I3 - h * A, axes)) / (2 * h)
assert np.allclose(slope, linear_shift(A, ref), atol=1e-6)

# Number of measurable combinations
general4 = [(0, 0, 1), (0, -1, 1), (1, -1, 2), (-1, -1, 2)]
one_band = [(0, 0, 1), (0, -1, 1), (0, -1, 2), (1, -1, 2)]
ranks = [rank(general4[:3]), rank(general4), rank(one_band), rank(axes)]
assert ranks == [6, 8, 7, 8]
_, sing, vt = np.linalg.svd(shift_jacobian(axes))
assert np.allclose(np.abs(vt[-1] @ I3.ravel()) / math.sqrt(3), 1, atol=1e-9)

# Recovery returns F without its volume ratio
assert np.allclose(recover(axes, zone_positions(F_gen, axes)),
                   unimodular(F_gen), atol=1e-9)
assert np.allclose(recover(general4, zone_positions(F_gen, general4)),
                   unimodular(F_gen), atol=1e-9)

# Coherent film: the free surface minimizes energy at fixed in-plane strain
C = np.diag([C11 - C12] * 3 + [C44] * 3)
C[:3, :3] += C12
e_in = 1 / (1 + f) - 1


def energy_density(z):
    s = np.array([e_in, e_in, z, 0, 0, 0])
    return 0.5 * s @ C @ s


e_out = minimize_scalar(energy_density, bracket=(-0.01, 0.02)).x
assert abs(e_out + 2 * C12 / C11 * e_in) < 1e-7
F_film = (1 + f) * Q @ np.diag([1 + e_in, 1 + e_in, 1 + e_out]) @ Q.T
film_pos = zone_positions(F_film, axes)
film_shift = np.linalg.norm(film_pos - ref, axis=1)


def axial_ratio(F):
    lengths = np.linalg.norm(F @ Q, axis=0)
    return lengths[2] / (0.5 * (lengths[0] + lengths[1]))


def in_plane_strain(rho, ratio=2 * C12 / C11):
    return (1 - rho) / (rho + ratio)


rho = axial_ratio(recover(axes, film_pos))
e_found = in_plane_strain(rho)
assert abs(e_found - e_in) < 1e-7
rho_relaxed = axial_ratio(recover(axes, zone_positions((1 + f) * I3, axes)))
assert abs(in_plane_strain(rho_relaxed)) < 1e-9
stress = C @ np.array([e_in, e_in, e_out, 0, 0, 0])
biaxial = C11 + C12 - 2 * C12**2 / C11
assert abs(stress[0] - biaxial * e_found) < 1e-4 and abs(stress[2]) < 1e-4

# Free-surface closure with unequal in-plane strains
e1, e2 = 0.002, -0.0007
e3 = brentq(lambda z: (C @ np.array([e1, e2, z, 0, 0, 0]))[2], -0.1, 0.1,
            xtol=1e-14)
assert abs(e3 + C12 * (e1 + e2 - 2 * e3) / (C11 + 2 * C12)) < 1e-11

# Band widths: Bragg angle of a (220) band, and the equivalent voltage
lam = wavelength(E0)


def bragg(F):
    g = np.array([2, 2, 0]) @ reciprocal(F)
    return math.asin(lam * np.linalg.norm(g) / 2)


theta, theta_dil = bragg(I3), bragg((1 + f) * I3)
edge_move = L * (math.tan(theta) - math.tan(theta_dil))
E_equal = brentq(lambda E: wavelength(E) * (1 + f) - lam, E0, 2 * E0,
                 xtol=1e-9)
dE_linear = f * E0 * (E0 + 2 * REST) / (E0 + REST)
assert abs(dE_linear / (E_equal - E0) - 1) < 0.01   # second order in f

# Synthetic patterns: smooth bands whose widths obey the Bragg condition
planes = []
for hkl in itertools.product(range(-4, 5), repeat=3):
    family = tuple(sorted(map(abs, hkl)))
    if family in [(1, 1, 1), (0, 2, 2), (1, 1, 3), (0, 0, 4)]:
        if hkl > (0, 0, 0):
            planes.append(hkl)
planes = np.array(planes, float)
weights = 1 / np.sum(planes**2, axis=1)


def intensity(t, F, lam_e):
    g = planes @ reciprocal(F)
    glen = np.linalg.norm(g, axis=1)
    t = t / np.linalg.norm(t, axis=1)[:, None]
    u = (t @ (g / glen[:, None]).T) / (lam_e * glen / 2)
    return np.exp(-u**2) @ weights


def pixel_grid(step):
    x = np.arange(X_RANGE[0] + step / 2, X_RANGE[1], step)
    y = np.arange(Y_RANGE[0] + step / 2, Y_RANGE[1], step)
    gx, gy = np.meshgrid(x, y)
    return np.array([gx.ravel() / L, gy.ravel() / L, np.ones(gx.size)]).T


def match(F_true, step, start):
    """Warp the reference pattern onto the test pattern, eight parameters."""
    t = pixel_grid(step)
    target = intensity(t, F_true, lam)

    def residual(p):
        F = I3 + np.append(p, 0.0).reshape(3, 3)
        return intensity(t @ np.linalg.inv(F).T, I3, lam) - target

    fit = least_squares(residual, start, xtol=1e-8, ftol=1e-10)
    assert fit.success
    return fit.x, unimodular(I3 + np.append(fit.x, 0.0).reshape(3, 3))


coarse, fine = 12.5, 6.25
t = pixel_grid(coarse)
assert np.allclose(intensity(t, (1 + f) * I3, lam),
                   intensity(t, I3, wavelength(E_equal)), atol=1e-9)
p, D_coarse = match((1 + f) * I3, coarse, np.zeros(8))
_, D_fine = match((1 + f) * I3, fine, p)
false_strain = np.abs(D_fine - I3).max()
false_mesh = np.abs(D_fine - D_coarse).max()
assert false_strain < 0.1 * f and false_mesh < 2e-4
p = np.zeros(8)
for part in (0.25, 0.5, 0.75, 1.0):       # follow the film strain in steps
    p, G_coarse = match(I3 + part * (F_film - I3), coarse, p)
_, G_fine = match(F_film, fine, p)
rho_image = axial_ratio(G_fine)
rho_mesh = abs(rho_image - axial_ratio(G_coarse))
assert abs(rho_image - rho) < 0.1 * (rho - 1) and rho_mesh < 2e-4

# Error of one pixel in the source distance looks like strain
P = recover(axes, zone_positions(I3, axes, L + 1))
false_source = P[0, 0] / P[2, 2] - 1
assert abs(false_source - 1 / L) < 1e-9


# Refraction at the surface, inner potential diluted by the dilation
def refracted_y(potential):
    inside = math.radians(65.0)           # from the surface normal
    outside = math.asin(math.sin(inside) * math.sqrt(1 + potential / E0))
    return L * math.tan(math.pi / 2 - TILT - outside)


refraction = abs(refracted_y(V0 / (1 + f)**3) - refracted_y(V0))
assert refraction < 0.1 * film_shift.max()
e_ratio5 = in_plane_strain(rho, 1.05 * 2 * C12 / C11)

k = axes.index((1, -1, 2))
lin = linear_shift(F_film - I3, ref)[k]
print(f"source-screen distance L: {L:.0f} px")
print(f"sample tilt: {math.degrees(TILT):.0f} deg")
print(f"lattice parameter (rough): {A0:.2f} nm")
print(f"film lattice dilation f (rough): {100*f:.2f} %")
print(f"C11, C12 (rough): {C11:.0f}, {C12:.0f} GPa")
print(f"beam energy: {E0/1000:.0f} keV")
print(f"zone axes on screen, indices up to 2: {len(axes)}")
print(f"rank, three independent axes: {ranks[0]}")
print(f"rank, four axes in general position: {ranks[1]}")
print(f"rank, four axes with three in one band: {ranks[2]}")
print(f"rank, all axes on screen: {ranks[3]}")
print(f"largest singular value: {sing[0]:.1f} px")
print(f"eighth singular value: {sing[7]:.1f} px")
print(f"ninth singular value: {sing[8]:.1e} px")
print(f"relaxed film, largest axis shift: {relaxed_shift:.1e} px")
print(f"volume ratio of relaxed film: {(1+f)**3:.5f}")
print(f"coherent film, largest axis shift: {film_shift.max():.2f} px")
print(f"coherent film, smallest axis shift: {film_shift.min():.2f} px")
print(f"[1 -1 2] reference x, y: {ref[k,0]:.2f}, {ref[k,1]:.2f} px")
d = film_pos[k] - ref[k]
print(f"[1 -1 2] film shift x, y: {d[0]:.3f}, {d[1]:.3f} px")
print(f"[1 -1 2] linear formula x, y: {lin[0]:.3f}, {lin[1]:.3f} px")
print(f"axial ratio from zone axes: {rho:.5f}")
print(f"elastic ratio 2 C12/C11: {2*C12/C11:.4f}")
print(f"true in-plane elastic strain: {100*e_in:.4f} %")
print(f"true out-of-plane elastic strain: {100*e_out:.4f} %")
print(f"in-plane strain from free surface: {100*e_found:.4f} %")
print(f"in-plane strain if trace set to zero: {-100*(rho-1)/3:.4f} %")
print(f"biaxial modulus: {biaxial:.1f} GPa")
print(f"in-plane film stress: {stress[0]:.3f} GPa")
print(f"electron wavelength: {1000*lam:.3f} pm")
print(f"(220) Bragg angle, reference: {1000*theta:.3f} mrad")
print(f"(220) Bragg angle, dilated: {1000*theta_dil:.3f} mrad")
print(f"(220) edge movement, hypothetical band through pattern centre: {edge_move:.3f} px")
print(f"equivalent rise of beam voltage: {E_equal-E0:.0f} V")
print(f"same, linear formula: {dE_linear:.0f} V")
print(f"image match, largest false component of F (strain plus rotation) from dilation: {100*false_strain:.4f} %")
print(f"its change on halving the mesh: {100*false_mesh:.5f} %")
print(f"image match, film axial ratio: {rho_image:.5f}")
print(f"its change on halving the mesh: {rho_mesh:.1e}")
print(f"false strain, 1 px source distance: {100*false_source:.3f} %")
print(f"inner potential (rough): {V0:.0f} V")
print(f"refraction change at 65 deg exit: {refraction:.3f} px")
print(f"in-plane strain, elastic ratio +5 %: {100*e_ratio5:.4f} %")
print("tests ok")
```

Running it gives:

```
source-screen distance L: 700 px
sample tilt: 70 deg
lattice parameter (rough): 0.54 nm
film lattice dilation f (rough): 0.80 %
C11, C12 (rough): 170, 64 GPa
beam energy: 20 keV
zone axes on screen, indices up to 2: 12
rank, three independent axes: 6
rank, four axes in general position: 8
rank, four axes with three in one band: 7
rank, all axes on screen: 8
largest singular value: 2956.8 px
eighth singular value: 574.7 px
ninth singular value: 9.0e-09 px
relaxed film, largest axis shift: 2.3e-13 px
volume ratio of relaxed film: 1.02419
coherent film, largest axis shift: 8.16 px
coherent film, smallest axis shift: 0.00 px
[1 -1 2] reference x, y: 315.12, -80.56 px
[1 -1 2] film shift x, y: -3.695, 3.932 px
[1 -1 2] linear formula x, y: -3.739, 3.979 px
axial ratio from zone axes: 1.01402
elastic ratio 2 C12/C11: 0.7529
true in-plane elastic strain: -0.7937 %
true out-of-plane elastic strain: 0.5976 %
in-plane strain from free surface: -0.7937 %
in-plane strain if trace set to zero: -0.4675 %
biaxial modulus: 185.8 GPa
in-plane film stress: -1.475 GPa
electron wavelength: 8.589 pm
(220) Bragg angle, reference: 22.494 mrad
(220) Bragg angle, dilated: 22.316 mrad
(220) edge movement, hypothetical band through pattern centre: 0.125 px
equivalent rise of beam voltage: 315 V
same, linear formula: 314 V
image match, largest false component of F (strain plus rotation) from dilation: 0.0068 %
its change on halving the mesh: 0.00003 %
image match, film axial ratio: 1.01397
its change on halving the mesh: 8.0e-07
false strain, 1 px source distance: 0.143 %
inner potential (rough): 12 V
refraction change at 65 deg exit: 0.021 px
in-plane strain, elastic ratio +5 %: -0.7771 %
tests ok
```
